**Equal activation fronts at two stress temperatures**

The program tests the relation $t_2=\tau_0(t_1/\tau_0)^{T_1/T_2}$ between stresses of duration $t_1$ at temperature $T_1$ and $t_2$ at $T_2$, where $\tau_0$ is the attempt time. The activation front is the barrier crossed with probability $1-1/e$. The program finds the front and the equivalent time by root search on the survival of repeated discrete attempts, and asserts that the front agrees with its formula for the stress of 1 s, and the equivalent time with its formula for three hot stress times. It also asserts that the colder profile is sharper, and it compares the front widths and the flat-density count with numerical solutions. The tunnelling formula is compared with an explicit thermal sum of squared vibrational overlaps; the logarithms of the rate ratio are 8.5672 from the sum and 8.5677 from the formula. Further assertions cover the barrier shift at fixed gate voltage and the return of defects during stress. The output gives a front of 1.032 eV and shows that 1 s at 400 K corresponds to $2.154\times10^4$ s at 300 K. With a vibrational quantum of 0.05 eV, the tunnelling exponent shortens the cold time to $6.27\times10^3$ s.

## Check in Python

```python
# Result under test: thermally activated defects with attempt time tau0 have
# an activation front E* = k T ln(t/tau0), where the activation probability
# is 1 - 1/e. Stresses (t1, T1) and (t2, T2) have equal fronts when
# t2 = tau0 (t1/tau0)**(T1/T2). Energies in eV, times in s, temperatures in K.
# The program also tests the front width, the damage count and the size of
# effects outside the model: tunnelling, field change, return, and others.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

kB = k_joule / charge
tau0, t_hot, T_hot, T_cold = 1e-13, 1.0, 400.0, 300.0


def survival(E, T, t):
    """Probability that t/tau0 separate attempts all fail."""
    return np.exp((t / tau0) * np.log1p(-np.exp(-E / (kB * T))))


def front_by_search(t, T, target=np.exp(-1)):
    return brentq(lambda E: survival(E, T, t) - target, 0.2, 3.0, xtol=1e-14)


def time_by_search(E, T):
    f = lambda logt: survival(E, T, np.exp(logt)) - np.exp(-1)
    return np.exp(brentq(f, -20.0, 60.0, xtol=1e-12))


def front(t, T):
    return kB * T * np.log(t / tau0)


def equivalent_time(t, T1, T2, tau=tau0):
    return tau * (t / tau) ** (T1 / T2)


def activated(E, T, t):
    return -np.expm1(-(t / tau0) * np.exp(-E / (kB * T)))


# Front and equivalent time against the search on discrete attempts
E_front = front(t_hot, T_hot)
t_cold = equivalent_time(t_hot, T_hot, T_cold)
assert abs(front_by_search(t_hot, T_hot) - E_front) < 1e-10
for t in (1e-3, 1.0, 1e3):
    searched = time_by_search(front_by_search(t, T_hot), T_cold)
    assert abs(searched / equivalent_time(t, T_hot, T_cold) - 1) < 1e-7
assert abs(t_cold / 2.2e4 - 1) < 0.03  # the claim is given to two digits

# Shape of the front: colder stress is sharper
offset = np.linspace(0.001, 0.08, 400)
below_hot = activated(E_front - offset, T_hot, t_hot)
below_cold = activated(E_front - offset, T_cold, t_cold)
above_hot = activated(E_front + offset, T_hot, t_hot)
above_cold = activated(E_front + offset, T_cold, t_cold)
assert np.all(below_cold > below_hot) and np.all(above_cold < above_hot)
max_below = np.max(below_cold - below_hot)
max_above = np.max(above_hot - above_cold)
widths = []
for T, t in ((T_hot, t_hot), (T_cold, t_cold)):
    width = kB * T * np.log(np.log(10) / np.log(10 / 9))
    searched = front_by_search(t, T, 0.9) - front_by_search(t, T, 0.1)
    assert abs(width - searched) < 1e-9
    widths.append(width)


# Activated number for a flat barrier density (per unit density, in eV)
def flat_count(T, t):
    edge = front(t, T)
    low = quad(activated, 0, edge - 0.2, args=(T, t), epsabs=1e-12)[0]
    mid = quad(activated, edge - 0.2, edge + 0.2, args=(T, t),
               epsabs=1e-12)[0]
    high = quad(activated, edge + 0.2, edge + 1.5, args=(T, t),
                epsabs=1e-12)[0]
    return low + mid + high


count_hot, count_cold = flat_count(T_hot, t_hot), flat_count(T_cold, t_cold)
assert abs(count_hot - E_front - np.euler_gamma * kB * T_hot) < 1e-8
assert abs(count_cold - E_front - np.euler_gamma * kB * T_cold) < 1e-8
t_flat = t_cold * np.exp(np.euler_gamma * (T_hot / T_cold - 1))
t_flat_search = np.exp(brentq(
    lambda x: flat_count(T_cold, np.exp(x)) - count_hot,
    np.log(t_cold / 10), np.log(t_cold * 10), xtol=1e-11))
assert abs(t_flat_search / t_flat - 1) < 1e-6

# Activated fraction for a Gaussian barrier density
E_mean, E_sigma = 1.2, 0.2
E_grid = np.linspace(0.0, 2.6, 20001)
density = np.exp(-0.5 * ((E_grid - E_mean) / E_sigma) ** 2)
density /= np.sum(density)


def gaussian_fraction(T, t):
    return np.sum(density * activated(E_grid, T, t))


frac_hot = gaussian_fraction(T_hot, t_hot)
frac_cold = gaussian_fraction(T_cold, t_cold)
t_gauss = np.exp(brentq(
    lambda x: gaussian_fraction(T_cold, np.exp(x)) - frac_hot,
    np.log(t_cold / 10), np.log(t_cold * 10)))
assert t_gauss > t_flat > t_cold  # front is well down the rising side

# Nuclear tunnelling between two equal displaced parabolas.
# Huang-Rhys factor S = 4 E / phonon; the classical barrier is E.
phonon = 0.050
y_hot, y_cold = phonon / (4 * kB * T_hot), phonon / (4 * kB * T_cold)
log_attempts = np.log(t_hot / tau0)
E_quantum = log_attempts * phonon / (4 * np.tanh(y_hot))
S = 4 * E_quantum / phonon
exponent_cold = S * np.tanh(y_cold)
t_quantum = tau0 * np.exp(exponent_cold)
prefactor_time = np.sqrt(np.sinh(2 * y_hot) / np.sinh(2 * y_cold))


def franck_condon_sum(T, levels=400):
    """Thermal sum of squared overlaps of equal-number displaced states."""
    boltz = np.exp(-phonon / (kB * T))
    previous, current = 1.0, 1.0 - S  # Laguerre polynomials of order 0, 1
    total = 1.0 + boltz * current ** 2
    for n in range(1, levels):
        following = ((2 * n + 1 - S) * current - n * previous) / (n + 1)
        previous, current = current, following
        total += boltz ** (n + 1) * current ** 2
    return (1 - boltz) * np.exp(-S) * total


log_ratio_sum = np.log(franck_condon_sum(T_hot) / franck_condon_sum(T_cold))
log_ratio_formula = exponent_cold - log_attempts + np.log(prefactor_time)
# The closed form drops terms of relative order sinh/(8 S), below 2e-3
assert abs(log_ratio_sum - log_ratio_formula) < 2e-3
assert t_quantum < t_cold

# Attempt time and temperature error
t_slow = equivalent_time(t_hot, T_hot, T_cold, 10 * tau0)
t_fast = equivalent_time(t_hot, T_hot, T_cold, tau0 / 10)
assert t_slow < t_cold < t_fast
factor_1K = equivalent_time(t_hot, T_hot + 1, T_cold) / t_cold

# Fixed gate voltage, deliberately large estimate: the oxide loses the whole
# assumed change of surface potential in the cold. The flat-band shift, which
# cancels much of it, is left out, and the barrier is taken to move by the
# full charge * field * depth.
field, thickness, depth = 6.0, 2.0, 0.5    # MV/cm, nm, nm
breakdown_field, potential_slope = 10.0, 0.7e-3  # MV/cm, V/K
nm_MVcm_to_V = 0.1
lowering = depth * field * nm_MVcm_to_V
voltage_change = potential_slope * (T_hot - T_cold)
field_change = voltage_change / (thickness * nm_MVcm_to_V)
barrier_change = depth * field_change * nm_MVcm_to_V
t_voltage = t_cold * np.exp(barrier_change / (kB * T_cold))
assert abs(time_by_search(E_front + barrier_change, T_cold)
           / t_voltage - 1) < 1e-7

# Return during stress, for a defect exactly at the front
extra_return_barrier = 0.1
occupied = []
for T in (T_hot, T_cold):
    back = np.exp(-extra_return_barrier / (kB * T))
    evolved = expm(np.array([[-1.0, back], [1.0, -back]]))[1, 0]
    formula = -np.expm1(-(1 + back)) / (1 + back)
    assert abs(evolved - formula) < 1e-12
    occupied.append(evolved)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("attempt time", tau0, "s")
show("hot stress time", t_hot, "s")
show("hot temperature", T_hot, "K")
show("cold temperature", T_cold, "K")
show("Boltzmann constant", kB, "eV/K", 6)
show("kT hot", kB * T_hot, "eV")
show("kT cold", kB * T_cold, "eV")
show("ln(t/tau0) hot", log_attempts, "", 5)
show("ln(t/tau0) cold", np.log(t_cold / tau0), "", 5)
show("activation front", E_front, "eV")
show("equivalent cold time", t_cold, "s")
show("equivalent cold time", t_cold / 3600, "h", 3)
show("acceleration factor for 1000 s hot",
     equivalent_time(1e3, T_hot, T_cold) / 1e3)
show("10-90 % front width hot", widths[0], "eV", 3)
show("10-90 % front width cold", widths[1], "eV", 3)
show("largest excess of cold probability below front", max_below, "", 3)
show("largest excess of hot probability above front", max_above, "", 3)
show("flat density: hot count / density", count_hot, "eV", 5)
show("flat density: cold count / density", count_cold, "eV", 5)
show("flat density: equal-damage cold time", t_flat, "s", 3)
show("Gaussian mean barrier", E_mean, "eV")
show("Gaussian standard deviation", E_sigma, "eV")
show("Gaussian activated fraction hot", frac_hot)
show("Gaussian activated fraction cold", frac_cold)
show("Gaussian equal-damage cold time", t_gauss, "s", 3)
show("phonon energy", phonon, "eV")
show("front barrier with tunnelling", E_quantum, "eV")
show("Huang-Rhys factor", S, "", 3)
show("cold time with tunnelling exponent", t_quantum, "s", 3)
show("classical / tunnelling cold time", t_cold / t_quantum, "", 3)
show("extra time factor from full rate prefactor", prefactor_time, "", 3)
show("log rate ratio, Franck-Condon sum", log_ratio_sum, "", 5)
show("log rate ratio, closed form", log_ratio_formula, "", 5)
show("cold time for attempt time 1e-12 s", t_slow, "s", 3)
show("cold time for attempt time 1e-14 s", t_fast, "s", 3)
show("cold time factor for hot temperature +1 K", factor_1K)
show("hot oxide field", field, "MV/cm")
show("rough breakdown field", breakdown_field, "MV/cm")
show("stress field / breakdown field", field / breakdown_field)
show("oxide thickness", thickness, "nm")
show("defect depth", depth, "nm")
show("barrier lowering by hot field", lowering, "eV", 3)
show("surface-potential slope", potential_slope * 1e3, "mV/K")
show("oxide voltage change, no flat-band shift", voltage_change, "V", 3)
show("oxide field change", field_change, "MV/cm", 3)
show("barrier change at fixed gate voltage", barrier_change, "eV", 3)
show("cold time at fixed gate voltage, no flat-band shift", t_voltage, "s", 3)
show("extra return barrier", extra_return_barrier, "eV")
show("front activation without return", 1 - np.exp(-1))
show("front activation with return, hot", occupied[0])
show("front activation with return, cold", occupied[1])
print("all tests passed")
```

It prints:

```
attempt time: 1e-13 s
hot stress time: 1 s
hot temperature: 400 K
cold temperature: 300 K
Boltzmann constant: 8.61733e-05 eV/K
kT hot: 0.03447 eV
kT cold: 0.02585 eV
ln(t/tau0) hot: 29.934
ln(t/tau0) cold: 39.911
activation front: 1.032 eV
equivalent cold time: 2.154e+04 s
equivalent cold time: 5.98 h
acceleration factor for 1000 s hot: 2.154e+05
10-90 % front width hot: 0.106 eV
10-90 % front width cold: 0.0797 eV
largest excess of cold probability below front: 0.0549
largest excess of hot probability above front: 0.0773
flat density: hot count / density: 1.0517 eV
flat density: cold count / density: 1.0467 eV
flat density: equal-damage cold time: 2.61e+04 s
Gaussian mean barrier: 1.2 eV
Gaussian standard deviation: 0.2 eV
Gaussian activated fraction hot: 0.2341
Gaussian activated fraction cold: 0.2246
Gaussian equal-damage cold time: 2.75e+04 s
phonon energy: 0.05 eV
front barrier with tunnelling: 1.077 eV
Huang-Rhys factor: 86.1
cold time with tunnelling exponent: 6.27e+03 s
classical / tunnelling cold time: 3.43
extra time factor from full rate prefactor: 0.838
log rate ratio, Franck-Condon sum: 8.5672
log rate ratio, closed form: 8.5677
cold time for attempt time 1e-12 s: 1e+04 s
cold time for attempt time 1e-14 s: 4.64e+04 s
cold time factor for hot temperature +1 K: 1.105
hot oxide field: 6 MV/cm
rough breakdown field: 10 MV/cm
stress field / breakdown field: 0.6
oxide thickness: 2 nm
defect depth: 0.5 nm
barrier lowering by hot field: 0.3 eV
surface-potential slope: 0.7 mV/K
oxide voltage change, no flat-band shift: 0.07 V
oxide field change: 0.35 MV/cm
barrier change at fixed gate voltage: 0.0175 eV
cold time at fixed gate voltage, no flat-band shift: 4.24e+04 s
extra return barrier: 0.1 eV
front activation without return: 0.6321
front activation with return, hot: 0.6178
front activation with return, cold: 0.6266
all tests passed
```
